Finding the diffusion length of CBP triplets from a phosphorescent sensing layer

1. The samples and the readings

A layer of the organic semiconductor CBP (4,4′-bis(N-carbazolyl)-1,1′-biphenyl) lies between two faces. At x = 0 it touches a phosphorescent sensing layer, which captures every triplet exciton that arrives. At x = d it touches a blocking layer, which no triplet crosses. A captured triplet produces a detected photon with a fixed probability, so the count rate of the sensing layer measures the flow of triplets into the face x = 0.

Three unknowns are sought: the diffusion length L, the triplet lifetime τ inside the CBP, and the diffusion coefficient D. They are linked by L = √(Dτ). All readings below were made for this exercise and are rounded as instrument data are. Each "±" is one standard error, and the errors of different readings are independent.

Series A, steady uniform generation. The generation rate per volume is the same in all three films. Counts from direct excitation of the sensing layer have been subtracted.

d₁ = 25 nm: S₁ = 34.6 ± 0.3 kilocounts/s
d₂ = 50 nm: S₂ = 46.9 ± 0.3 kilocounts/s
d₃ = 100 nm: S₃ = 49.7 ± 0.3 kilocounts/s

Series B, decay after a short uniform pulse. In the film of thickness d₂, the signal later than 6 ms after the pulse is fitted by a single exponential with decay time tₑ = 2.60 ± 0.05 ms.

Series C, generation in a thin sheet. Two films of thickness d₂ have their triplets created in a plane at x₀ = 25 nm or at x₀ = 45 nm, with the same number per second in both. The count rate for the farther plane divided by that for the nearer one is Q = 0.72 ± 0.02.

The thickness gauge has a common scale error of 2 %. It multiplies all thicknesses and positions by the same factor, so the ratios d₂/d₁ = 2 and d₃/d₂ = 2 are unaffected by it.

2. Forward model: where a triplet ends

The premises are one-dimensional diffusion, a constant D, and first-order decay with lifetime τ. Annihilation between triplets is left out of the model. The steady density n(x) then obeys

D n″ − n/τ + g(x) = 0, with n(0) = 0 and n′(d) = 0.

The first boundary condition expresses perfect capture, the second a blocking wall.

Let N triplets per area and time be created in the plane x₀. Away from that plane the solutions that meet the boundary conditions are

n = a sinh(x/L) for x < x₀,
n = b cosh[(d − x)/L] for x > x₀.

Continuity at x₀ requires a sinh(x₀/L) = b cosh[(d − x₀)/L]. The currents leaving the plane on its two sides add up to N:

(D/L) {a cosh(x₀/L) + b sinh[(d − x₀)/L]} = N.

Eliminating b and using the addition theorem for cosh gives

a = (N L/D) cosh[(d − x₀)/L] / cosh(d/L).

The flow into the sensing layer is D n′(0) = D a/L. Divided by N, it is the captured fraction

P(x₀) = cosh[(d − x₀)/L] / cosh(d/L).

Every triplet is either captured or decays inside the CBP. The surviving fraction, meaning the fraction that escapes capture and decays inside the layer, is therefore 1 − P(x₀).

For uniform generation, P is averaged over x₀ from 0 to d:

η = (L/d) tanh(d/L), surviving fraction = 1 − η.

With a generation rate g per volume, the number created per area and time is g d, and the captured number is g d η = g L tanh(d/L). The count rate is proportional to it:

S(d) = S∞ tanh(d/L).

The constant S∞ is the limit of S for d much larger than L. It contains the generation rate, the illuminated area and the detection efficiency, none of which has to be known separately.

3. Inversion of series A

Write u = d₁/L and t = tanh u. Because d₂ = 2d₁, the double-angle formula tanh 2u = 2t/(1 + t²) turns the ratio of the first two readings into

ρ = S₂/S₁ = 2/(1 + t²).

As u grows from 0 to infinity, t rises from 0 to 1 and ρ falls steadily from 2 to 1. A ratio between these limits thus belongs to one value of u. Solving for it,

t = √(2/ρ − 1), u = artanh t, L = d₁/u, S∞ = S₁/t.

The readings give ρ = 1.355, then t = 0.690 and u = 0.847. Hence

L = 29.5 nm and S∞ = 50.2 kilocounts/s.

4. How the count errors reach L

Differentiating ln ρ = ln 2 − ln(1 + t²), with dt/du = 1 − t² = 1/cosh²u, gives

d(ln ρ)/du = −2t(1 − t²)/(1 + t²) = −tanh(2u)/cosh²u.

Since L = d₁/u, a small change obeys δL/L = −δu/u. Combining the two,

δL/L = A(u) δρ/ρ, A(u) = cosh²u / (u tanh 2u).

The factor A is the price of the inversion. Here A = 2.41: a relative error of 1 % in the ratio becomes 2.41 % in L.

The relative errors of the two count rates add in quadrature:

σ(ρ)/ρ = √[(σ₁/S₁)² + (σ₂/S₂)²] = 1.1 %.

The diffusion length therefore carries a relative error of 2.6 %, which is 0.8 nm. To check the linear formula, the inversion is repeated with ρ raised and lowered by one standard error. It returns L = 30.3 nm and L = 28.8 nm, in line with that error.

Among pairs with a thickness ratio of 2, the same factor shows which serves best when the relative error of ρ is fixed. Setting the derivative of ln A to zero gives

2 tanh u − 1/u − 4/sinh 4u = 0.

All three terms on the left rise with u, and their sum runs from minus infinity to 2. There is one root, and A has its minimum there. The root is u = 0.868, with A = 2.41. The thinner film of such a pair should thus be 0.868 diffusion lengths thick. The present pair comes within 1 % of the smallest possible A.

For S∞ the relation S∞ = S₁/√(2/ρ − 1) gives, at fixed S₁, a relative change of δρ/ρ divided by 2 − ρ. With γ = 1/(2 − ρ),

δS∞/S∞ = γ δS₂/S₂ − (γ − 1) δS₁/S₁.

The resulting standard error of S∞ is 0.6 kilocounts/s.

5. The third film as a test

Because ρ lies between 1 and 2, the two unknowns L and S∞ reproduce the first two readings exactly. The third reading tests the model. Doubling the thickness once more gives S₃/S₂ = 2/(1 + tanh²2u). Because tanh 2u = ρt, its square is ρ²(2/ρ − 1) = ρ(2 − ρ). The unknowns drop out:

S₃ = 2S₂ / (1 + 2ρ − ρ²).

The prediction is 50.1 kilocounts/s. For its error, set

κ = 2ρ(ρ − 1)/(1 + 2ρ − ρ²).

Differentiation then yields

δS₃/S₃ = (1 + κ) δS₂/S₂ − κ δS₁/S₁,

and a standard error of 0.5 kilocounts/s for the prediction. The reading is 49.7 ± 0.3 kilocounts/s. Its distance from the prediction is 0.36 kilocounts/s, less than the combined standard error of 0.61 kilocounts/s. The third film is compatible with the model.

6. Series B separates D from τ

The steady signal contains D and τ through the product Dτ = L² and the common constant S∞. A decay time separates them.

After a short pulse the density is uniform, n = n₀, and then obeys ∂n/∂t = D ∂²n/∂x² − n/τ. The boundary conditions admit the profiles sin(q x) with q = (2m + 1)π/(2d) and m = 0, 1, 2 and so on. Each decays at its own rate

k = 1/τ + D q².

The uniform start has the coefficient 2n₀/(q d) in each profile. The flow into the sensing layer is therefore

J(t) = (2D n₀/d) Σ exp(−k t).

Its integral over time is n₀ L tanh(d/L), which agrees with the captured number found in section 2.

At late times the profile with m = 0 dominates the sum. With the sensing layer emitting without delay, the fitted decay time obeys

1/tₑ = (1/τ)(1 + B), B = [πL/(2d₂)]².

It follows that

τ = tₑ(1 + B), D = L²/τ.

With B = 0.860, the lifetime is τ = 4.84 ms and the diffusion coefficient is D = 180 nm²/ms, or 1.80 × 10⁻⁹ cm²/s.

The start of the fit can now be checked. The profile with m = 1 decays faster than the first by 8B/τ. At 6 ms its contribution to J, relative to that of the first profile, is exp(−8B × 6 ms/τ) = 2.0 × 10⁻⁴. Profiles with larger m contribute less still, because their rates are higher and all terms start with equal size.

7. Errors of τ and D, and their correlation

Both quantities use the same L, so their errors must be traced back to the independent inputs L and tₑ. Because B is proportional to L², δB = 2B δL/L. Hence

δτ/τ = δtₑ/tₑ + [2B/(1 + B)] δL/L,
δD/D = −δtₑ/tₑ + [2/(1 + B)] δL/L.

In quadrature these give 3.1 % for τ and 3.4 % for D. Had L and τ been treated as independent in D = L²/τ, the error of D would have come out as 6.0 %. That larger value is wrong here: a larger L also raises the inferred τ, which partly cancels the rise of L² in D.

The covariance of the relative errors of τ and D is

cov = [4B/(1 + B)²] (σ_L/L)² − (σ_tₑ/tₑ)².

It corresponds to a correlation coefficient of 0.29. A later calculation that uses both τ and D has to include it. The product Dτ shows why: with the covariance included, its relative error is twice that of L, as Dτ = L² demands.

The scale error of the thickness gauge acts separately. The ratio ρ fixes u whatever the scale, so L grows in proportion to the gauge factor. B contains L/d₂ and does not change, and neither does τ. D grows with the square of the factor. A scale error of 2 % thus adds 2 % to L and twice that to D, in quadrature with the other errors.

8. Series C tests the blocking wall

Series A and B do not distinguish a blocking wall from a capturing one. Suppose that the face x = d also captured every triplet, without emitting light. The fraction reaching the sensing layer from a plane x₀ would then be sinh[(d − x₀)/L′]/sinh(d/L′), where L′ is the diffusion length in this second model. Integration over x₀ gives the signal

S = S∞′ tanh[d/(2L′)].

This is the same function of d as before, with 2L′ in place of L. Series A would fit equally well and return half the diffusion length, L′ = 14.8 nm. The slowest profile would become sin(πx/d), with the rate 1/τ + D′(π/d)². With D′ = D/4 this equals the earlier rate, so series B cannot decide either.

Generation in a sheet can. For the planes at 25 nm and 45 nm in a film of 50 nm, the two models predict

blocking wall: Q = cosh[(d₂ − 45 nm)/L] / cosh[(d₂ − 25 nm)/L] = 0.735,
capturing wall: Q = sinh[(d₂ − 45 nm)/L′] / sinh[(d₂ − 25 nm)/L′] = 0.131.

The error of L enters each prediction. Let v be the distance from the wall to the nearer plane of generation, measured from the sensing layer, and w that to the farther plane, both divided by L. For the blocking wall,

δQ/Q = (v tanh v − w tanh w) δL/L.

For the capturing wall, L′ replaces L and coth replaces tanh. The predictions have standard errors of 0.011 and 0.0026.

The reading 0.72 ± 0.02 agrees with the blocking wall within one combined standard error. It lies 29 combined standard errors from the capturing wall. Of these two models, the data select the blocking wall.

9. Result and use

The errors listed here include the gauge scale:

Diffusion length L = 29.5 ± 1.0 nm
Triplet lifetime τ = 4.84 ± 0.15 ms
Diffusion coefficient D = 180 ± 9.4 nm²/ms

The loss to the contact now follows for the film of thickness d₂. Under uniform generation the captured fraction is η = 0.552, and the surviving fraction is 1 − η = 0.448. With z = d₂/L, the error of η follows from

δη/η = [1 − 2z/sinh(2z)] δL/L.

This formula applies to the count error of L. The gauge scale cancels in z. The surviving fraction has a standard error of 0.011.

Position matters as well as thickness. Of the triplets created at 25 nm, a fraction 0.509 survives, and of those created at 45 nm, a fraction 0.639. Moving the generation plane toward the blocking wall reduces the loss, since P(x₀) falls as x₀ grows.

These results hold under the premises used: one-dimensional diffusion with a constant D, first-order decay, perfect capture at x = 0, a blocking wall at x = d, emission from the sensing layer without delay, the generation profiles stated in section 1, and equal generation and detection conditions within each series.